TRIANGULAR-BARRIER DIODE: IDEALITY SUM RULE AND DIFFUSION–EMISSION CROSSOVER

Conventions and premises
- Contact 1 at x = 0, contact 2 at x = L = L₁ + L₂. Undoped arms of lengths L₁ and L₂ meet at x = L₁, where a fixed sheet carries charge −qN_s per area, q > 0.
- V is the potential of contact 2 relative to contact 1. J is positive when electrons flow from 1 to 2.
- Energies are electron energies. At each contact plane the band edge E_c coincides with the Fermi level: 0 at contact 1, −qV at contact 2.
- Mobile charge in the arms is neglected. Boltzmann statistics, one permittivity ε, one mobility μ, one effective mass m and one density of states N_c = 2(2πmkT/h²)^(3/2) hold throughout.

PROBLEM 1. Find the fields and the barrier seen from each contact.

Solution. E_c rises with slope qF₁ in arm 1 and falls with slope qF₂ in arm 2. Gauss's law at the sheet and the total band drop give

F₁ + F₂ = qN_s/ε
F₁L₁ − F₂L₂ = −V

Hence

F₁ = (qN_sL₂/ε − V)/L
F₂ = (qN_sL₁/ε + V)/L

With Φ = q²N_sL₁L₂/(εL), the barriers are

E₁ = qF₁L₁ = Φ − qVL₁/L (from contact 1)
E₂ = qF₂L₂ = Φ + qVL₂/L (from contact 2)

So E₂ − E₁ = qV. The profile is a triangle with its peak at the sheet while both fields are positive: −qN_sL₁/ε < V < qN_sL₂/ε.

PROBLEM 2. Find J in the emission limit: electrons reach the peak with the Maxwell distribution of their contact of origin and cross without return.

Solution. For a Maxwellian of density n, the flux in one direction is

n ∫₀^∞ u √(m/2πkT) exp(−mu²/2kT) du = n v_R, v_R = √(kT/2πm)

In equilibrium with contact i, the density at the peak is N_c exp(−E_i/kT). The difference of the two fluxes gives

J = qN_c v_R exp(−Φ/kT) [exp(qVL₁/LkT) − exp(−qVL₂/LkT)]

Inserting N_c and v_R gives the prefactor qN_c v_R = 4πqm(kT)²/h³.

PROBLEM 3. Find J in the diffusion limit: drift and diffusion act in both arms, and the quasi-Fermi level E_f is continuous at the peak.

Solution. Start from J = −μn dE_f/dx with n = N_c exp[(E_f − E_c)/kT]. Then

J exp(E_c/kT) = −μN_c kT d[exp(E_f/kT)]/dx

J is constant in x, so integration from 0 to L gives

J ∫ exp(E_c/kT) dx = μN_c kT [1 − exp(−qV/kT)]

The two linear pieces of E_c give

∫ exp(E_c/kT) dx = (kT/q) exp(E₁/kT) { [1 − exp(−E₁/kT)]/F₁ + [1 − exp(−E₂/kT)]/F₂ }

For E₁, E₂ ≫ kT the exponentials inside the braces drop out. Since exp(−E₁/kT)[1 − exp(−qV/kT)] = exp(−E₁/kT) − exp(−E₂/kT), J has the form of Problem 2 with v_R replaced by

v_D = [1/(μF₁) + 1/(μF₂)]⁻¹ = μεF₁F₂/(qN_s)

Unlike v_R, v_D depends on bias through the fields. At V = 0 it equals μΦ/(qL).

PROBLEM 4. Join the two limits and locate the crossover.

Solution. Let w = exp(E_f/kT). It is 1 at contact 1 and exp(−qV/kT) at contact 2. Let it take the values w₋ and w₊ on the two sides of the peak, with Maxwellian populations on both sides. Put N_p = N_c exp(−E₁/kT). For E₁, E₂ ≫ kT the same current passes three elements:

J = qN_p μF₁ (1 − w₋)
J = qN_p v_R (w₋ − w₊)
J = qN_p μF₂ [w₊ − exp(−qV/kT)]

Divide each line by its velocity and add. The unknowns w₋ and w₊ cancel:

J = qN_c v exp(−Φ/kT) [exp(qVL₁/LkT) − exp(−qVL₂/LkT)]
1/v = 1/(μF₁) + 1/v_R + 1/(μF₂)

Thus v → v_R for v_D ≫ v_R, and v → v_D for v_D ≪ v_R. The crossover v_D = v_R has v = v_R/2. At V = 0 it occurs at the mobility μ_x = qLv_R/Φ.

PROBLEM 5. Find the idealities of the two branches and their sum rule.

Solution. Split J into J_F − J_R, with J_F = qN_c v exp(−E₁/kT) and J_R = qN_c v exp(−E₂/kT). Define

1/n_F = (kT/q) d ln J_F/dV
1/n_R = −(kT/q) d ln J_R/dV

For V ≫ kT/q, J reduces to J_F; for −V ≫ kT/q, it reduces to −J_R. With δ = (kT/q) d ln v/dV,

1/n_F = L₁/L + δ
1/n_R = L₂/L − δ

so at any common V

1/n_F + 1/n_R = 1

The velocity cancels because J_F/J_R = exp(qV/kT).

In the emission limit δ = 0, so n_F = L/L₁ and n_R = L/L₂ at every bias in the triangular range. In general, dF₁/dV = −1/L and dF₂/dV = 1/L give

δ = (kT/q) (v/μL) (1/F₂² − 1/F₁²)

If n_F is read at bias V and n_R at another bias V′, the sum is 1 + δ(V) − δ(V′). It equals 1 when the two δ agree.

PROBLEM 6. Arm 1 is now AlGaN and arm 2 undoped GaN, between n-GaN contacts. The negative polarisation sheet lies at the AlGaN/GaN interface. The positive one, at the n-GaN/AlGaN interface, is counted as part of contact 1. The AlGaN band edge lies higher by Δ > 0. What changes?

Solution. The fields stay as in Problem 1. The peak, on the AlGaN side of the sheet, is at E₁ + Δ, while the GaN arm reaches E₁. Take E_f continuous at x = 0. In the integral of Problem 3, the GaN part is then smaller relative to the peak by the factor r = exp(−Δ/kT). Electrons entering AlGaN from GaN must climb the step, so the emission element keeps its form with N_p = N_c exp[−(E₁ + Δ)/kT]. Therefore

J = qN_c v exp[−(Φ + Δ)/kT] [exp(qVL₁/LkT) − exp(−qVL₂/LkT)]
1/v = 1/(μF₁) + 1/v_R + r/(μF₂)

In δ, 1/F₂² becomes r/F₂². The ratio J_F/J_R is unchanged, so the sum rule stands. Setting Δ = 0 recovers Problem 4.

PROBLEM 7. Evaluate a model n-GaN/AlGaN/GaN diode at T = 300 K, with L₁ = 10 nm of AlGaN and L₂ = 40 nm of GaN, layers normal to the c axis. Find the idealities, the currents at ±0.5 V and the crossover bias.

Data. The static dielectric constant of GaN parallel to c is 10.4 (compiled value, Ioffe Institute); the model uses it in both arms. Assumed parameters: N_s = 5 × 10¹² cm⁻², Δ = 0.2 eV, m = 0.2 electron masses, μ = 30 cm²/(V s).

Solution. Barrier and velocities at V = 0:

Φ = 0.696 eV, and Φ + Δ = 0.896 eV
F₁ = 0.696 MV/cm, F₂ = 0.174 MV/cm
v_R = 6.02 × 10⁶ cm/s, μF₁ = 2.09 × 10⁷ cm/s
v = 4.67 × 10⁶ cm/s

Here μF₁ > v_R, and the GaN term r/(μF₂) is less than 1/1000 of 1/v_R. The model diode is on the emission side. With Δ = 0 the crossover mobility of Problem 4 would be 43.2 cm²/(V s), above the assumed μ, and the same sheet would be on the diffusion side. The band step thus moves the diode across the crossover.

Emission-limit idealities: n_F = L/L₁ = 5.00 and n_R = L/L₂ = 1.25. Their reciprocals add to 1.

Currents from Problem 6:

V (V) | |J| (A/cm²)
+0.5 | 6.88 × 10⁻⁸
−0.5 | 0.00804

The larger current flows when contact 2 is negative, because the longer arm L₂ then takes the larger share of the bias off the barrier.

Crossover bias. Positive V lowers F₁ and raises F₂, so the GaN term shrinks further and is dropped. The condition μF₁ = v_R gives

V_x = qN_sL₂/ε − Lv_R/μ = 2.48 V

This is inside the triangular range, which ends at 3.48 V. The remaining arm-1 barrier is E₁ = qv_RL₁/μ = 0.201 eV, or 7.76 kT.

At V_x, v = v_R/2 and F₁ = v_R/μ, so

δ = −kTμ/(2qLv_R) = −0.0129
n_F = 1/(L₁/L + δ) = 5.34
n_R = 1/(L₂/L − δ) = 1.23

The forward ideality has risen above L/L₁ and the reverse one has fallen below L/L₂, while 1/n_F + 1/n_R = 1 still holds at this common bias.